# Does inert carrier gas shift the dissociation of a donor-acceptor adduct?: a numerical check

```python
# Result under test: for AD <=> A + D in ideal gases at fixed temperature,
# inert carrier leaves the dissociated fraction alpha unchanged at constant
# volume, but raises it at constant total pressure.
# Symbols: K equilibrium constant (a pressure), P total pressure,
# r = carrier molecules per supplied adduct, s = extra donor molecules per
# supplied adduct, c0 = N0 kB T / V (pressure of the undissociated supply).
# Pressures are in Torr, energies in eV, molecular lengths in angstrom.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaln, gamma, factorial

kB = const.k / const.e                       # eV/K
torr = const.torr                            # Pa
p_standard = const.bar / torr                # Torr
T0 = 400.0                                   # K
dH = 0.90                                    # eV, rough
dS = 1.55e-3                                 # eV/K, rough
P0 = 10.0                                    # Torr
ratios = [0.0, 1.0, 9.0, 99.0]


def equilibrium_constant(T, enthalpy=dH):
    return p_standard * np.exp(-(enthalpy - T * dS) / (kB * T))


def alpha_pressure(K, P, r, s=0.0):
    m = 1 + s + r
    b = P * s + K * (s + r)
    return 2 * K * m / (b + np.sqrt(b * b + 4 * (P + K) * K * m))


def alpha_volume(K, c0):
    return 2 / (1 + np.sqrt(1 + 4 * c0 / K))


K = equilibrium_constant(T0)
a0 = alpha_pressure(K, P0, 0.0)
c0 = P0 / (1 + a0)
assert abs(a0 - np.sqrt(K / (K + P0))) < 1e-12


# Gibbs energy of the whole mixture, differentiated numerically.
def gibbs(a, r, P):
    amounts = np.array([a, a, 1 - a, r])
    standard = np.array([dH - T0 * dS, 0.0, 0.0, 0.0]) / (kB * T0)
    used = amounts > 0
    n = amounts[used]
    return np.sum(n * (standard[used] + np.log(n / n.sum() * P / p_standard)))


def gibbs_equilibrium(r, pressure_at):
    h = 1e-5

    def slope(a):
        P = pressure_at(a)
        return (gibbs(a + h, r, P) - gibbs(a - h, r, P)) / (2 * h)
    return brentq(slope, 1e-3, 1 - 1e-3, xtol=1e-13)


alpha_V_carrier = []
for r in ratios:
    at_volume = gibbs_equilibrium(r, lambda a: c0 * (1 + a + r))
    at_pressure = gibbs_equilibrium(r, lambda a: P0)
    assert abs(at_volume - alpha_volume(K, c0)) < 1e-6
    assert abs(at_pressure - alpha_pressure(K, P0, r)) < 1e-6
    alpha_V_carrier.append(at_volume)


# Finite-particle ensembles: sum over the number j of dissociated adducts.
N0 = 20000
j = np.arange(N0 + 1)


def ensemble_average(log_weight, quantity):
    w = np.exp(log_weight - log_weight.max())
    return np.sum(w * quantity) / np.sum(w)


def isobaric_ensemble(r, s=0.0):
    M, S = r * N0, s * N0
    log_w = (gammaln(N0 + S + j + M + 1) + j * np.log(K / P0)
             - gammaln(N0 - j + 1) - gammaln(j + 1) - gammaln(S + j + 1))
    a = ensemble_average(log_w, j / N0)
    # mean volume per supplied adduct in units of kB T / Torr
    v = ensemble_average(log_w, (N0 + S + j + M + 1) / P0 / N0)
    return a, v


def canonical_without_carrier(v):
    log_w = (j * np.log(K * v * N0) - gammaln(N0 - j + 1)
             - 2 * gammaln(j + 1))
    return ensemble_average(log_w, j / N0)


expanded = []
for r in ratios:
    a_ens, v_ens = isobaric_ensemble(r)
    a_exp = canonical_without_carrier(v_ens)
    # finite particle number leaves errors of order 1/N0
    assert abs(a_ens - alpha_pressure(K, P0, r)) < 2e-4
    assert abs(a_exp - a_ens) < 2e-4
    expanded.append(a_exp)

# Extra donor in the supply: carrier still promotes, donor suppresses.
for r, s in [(0.0, 1.0), (9.0, 1.0), (0.0, 9.0)]:
    assert abs(isobaric_ensemble(r, s)[0]
               - alpha_pressure(K, P0, r, s)) < 2e-4
assert alpha_pressure(K, P0, 9, 1) > alpha_pressure(K, P0, 0, 1)
a_donor = alpha_pressure(K, P0, 0, 9)
assert a_donor < a0

# Slope with carrier ratio, and the dilute limit.
for r in [0.5, 9.0, 99.0]:
    h = 1e-4
    numeric = (alpha_pressure(K, P0, r + h)
               - alpha_pressure(K, P0, r - h)) / (2 * h)
    a = alpha_pressure(K, P0, r)
    assert abs(numeric / (a * (1 - a) / (2 + r * (2 - a))) - 1) < 1e-5
r_big = 1e6
bound_fraction = 1 - alpha_pressure(K, P0, r_big)
assert abs(bound_fraction * K * r_big / P0 - 1) < 1e-3

# The free acceptor's partial pressure falls although alpha rises.
free = [P0 * alpha_pressure(K, P0, r) / (1 + alpha_pressure(K, P0, r) + r)
        for r in ratios]
assert np.all(np.diff(free) < 0)

# Immediate quotient after addition at constant pressure, before reaction.
r_main = 9.0
total = 1 + a0 + r_main
pA_now, pAD_now = P0 * a0 / total, P0 * (1 - a0) / total
Q_over_K = pA_now**2 / pAD_now / K
assert abs(Q_over_K - (1 + a0) / total) < 1e-10

# Carrier nonideality at constant volume, Lennard-Jones pair potentials.
sizes = {"A": 5.7, "D": 5.2, "AD": 6.8, "carrier": 3.7}      # angstrom
wells = {"A": 0.033, "D": 0.030, "AD": 0.040, "carrier": 0.008}  # eV


def virial(species):
    sigma = (sizes[species] + sizes["carrier"]) / 2
    t = kB * T0 / np.sqrt(wells[species] * wells["carrier"])

    def integrand(x):
        return np.expm1(-4 * (x**-12 - x**-6) / t) * x * x
    integral = quad(integrand, 0, 1)[0] + quad(integrand, 1, np.inf)[0]
    B = -2 * np.pi * sigma**3 * integral
    n = np.arange(40)
    series = -np.sum(2.0**(n - 1.5) / factorial(n) * gamma((2 * n - 1) / 4)
                     * t**(-(2 * n + 1) / 4))
    assert abs(B - 2 * np.pi * sigma**3 / 3 * series) < 1e-3
    return B


B = {name: virial(name) for name in sizes}
delta_B = B["A"] + B["D"] - B["AD"]
r_high = 99.0
n_carrier = r_high * c0 * torr / (const.k * T0) * 1e-30      # 1/angstrom^3


def helmholtz(a):
    ideal = (2 * a * (np.log(a) - 1) + (1 - a) * (np.log(1 - a) - 1)
             - a * np.log(K / c0))
    pairs = 2 * n_carrier * (a * B["A"] + a * B["D"] + (1 - a) * B["AD"])
    return ideal + pairs + r_high * n_carrier * B["carrier"]


step = 1e-5
a_real = brentq(lambda a: (helmholtz(a + step) - helmholtz(a - step))
                / (2 * step), 1e-3, 0.99, xtol=1e-13)
shift_real = a_real - a0
shift_linear = -2 * n_carrier * delta_B * a0 * (1 - a0) / (2 - a0)
assert abs(shift_real - shift_linear) < 0.05 * abs(shift_linear) + 1e-7
assert abs(shift_real) < 0.01

# No thermostat: dissociation cools the gas at constant pressure.
heat_adduct, heat_carrier = 30.0, 3.5        # in units of kB, rough
capacity = kB * (heat_adduct + heat_carrier * r_main)
a_main = alpha_pressure(K, P0, r_main)
T_cool = brentq(lambda T: capacity * (T - T0) + dH * (
    alpha_pressure(equilibrium_constant(T), P0, r_main) - a0), 300, T0)
a_cool = alpha_pressure(equilibrium_constant(T_cool), P0, r_main)
assert a0 < a_cool < a_main

# Equilibration time for association at every collision.
mass_A = 69.723 + 3 * (12.011 + 3 * 1.008)
mass_D = 14.007 + 3 * (12.011 + 3 * 1.008)
mu = mass_A * mass_D / (mass_A + mass_D) * const.atomic_mass
v_scale = np.sqrt(2 * const.k * T0 / mu)
speed = v_scale * quad(lambda x: 4 / np.sqrt(np.pi) * x**3
                       * np.exp(-x * x), 0, np.inf)[0]
assert abs(speed / np.sqrt(8 * const.k * T0 / (np.pi * mu)) - 1) < 1e-7
contact = (sizes["A"] + sizes["D"]) / 2
k_assoc = np.pi * (contact * 1e-10)**2 * speed               # m^3/s
K_density = K * torr / (const.k * T0)                        # 1/m^3
k_dissoc = k_assoc * K_density
supply = P0 / (1 + a_main + r_main) * torr / (const.k * T0)
tau = 1 / (k_dissoc + 2 * k_assoc * supply * a_main)
kick = 1e-3
path = solve_ivp(lambda t, y: tau * (k_dissoc * (1 - y)
                 - k_assoc * supply * y * y), (0, 1), [a_main + kick],
                 rtol=1e-10, atol=1e-13)
assert abs((path.y[0, -1] - a_main) / kick - np.exp(-1)) < 2e-3
residence = 0.1                              # s, rough

print(f"temperature: {T0:.0f} K; kB T: {kB*T0:.5f} eV")
print(f"dissociation enthalpy (rough): {dH:.2f} eV")
print(f"dissociation entropy (rough): {dS*1e3:.2f} meV/K")
print(f"standard pressure: {p_standard:.2f} Torr")
print(f"dissociation free energy: {dH-T0*dS:.3f} eV")
print(f"equilibrium constant K: {K:.4f} Torr")
K_au = K * torr * const.value("Bohr radius")**3 \
    / const.value("Hartree energy")
print(f"K in atomic units: {K_au:.3e} hartree/bohr^3")
print(f"initial total pressure: {P0:.1f} Torr")
print(f"initial supply pressure c0: {c0:.4f} Torr")
print(f"Q/K just after r=9 at constant pressure: {Q_over_K:.4f}")
for r, aV, aE, pA in zip(ratios, alpha_V_carrier, expanded, free):
    a = alpha_pressure(K, P0, r)
    vol = (1 + a + r) * const.k * T0 / (P0 * torr) * 1e30
    pAD = P0 * (1 - a) / (1 + a + r)
    print(f"r={r:.0f}, constant V: alpha {aV:.4f}, "
          f"total pressure {c0*(1+aV+r):.2f} Torr")
    print(f"r={r:.0f}, constant P: alpha {a:.4f}, "
          f"volume per adduct supplied {vol:.3e} angstrom^3")
    print(f"r={r:.0f}, constant P: free A {pA:.4f} Torr, "
          f"adduct {pAD:.4f} Torr")
    print(f"r={r:.0f}, same volume without carrier: alpha {aE:.4f}")
print(f"particles supplied in ensemble sums: {N0}")
print(f"one extra donor per adduct, r=0: alpha "
      f"{alpha_pressure(K, P0, 0, 1):.4f}")
print(f"one extra donor per adduct, r=9: alpha "
      f"{alpha_pressure(K, P0, 9, 1):.4f}")
print(f"nine donors instead of nine carriers: alpha {a_donor:.4f}")
print(f"bound fraction at r=1e6, constant P: {bound_fraction:.3e}")
print("sizes A, D, AD, N2 (rough): "
      + ", ".join(f"{x:.1f}" for x in sizes.values()) + " angstrom")
print("well depths A, D, AD, N2 (rough): "
      + ", ".join(f"{x:.3f}" for x in wells.values()) + " eV")
print(f"virial B with N2: A {B['A']:.1f}, D {B['D']:.1f}, "
      f"AD {B['AD']:.1f} angstrom^3")
print(f"virial difference Delta B: {delta_B:.1f} angstrom^3")
print(f"carrier density, r=99 constant V: {n_carrier:.3e} angstrom^-3")
print(f"nonideal change of alpha, r=99 constant V: {shift_real:.2e}")
print(f"heat capacities adduct, N2 (rough): {heat_adduct:.0f}, "
      f"{heat_carrier:.1f} kB")
print(f"no thermostat, r=9 constant P: T {T_cool:.1f} K, "
      f"alpha {a_cool:.4f}")
for enthalpy in (dH - 0.05, dH + 0.05):
    K_var = equilibrium_constant(T0, enthalpy)
    print(f"enthalpy {enthalpy:.2f} eV: alpha r=0 "
          f"{alpha_pressure(K_var, P0, 0):.4f}, r=9 "
          f"{alpha_pressure(K_var, P0, 9):.4f}")
print(f"contact distance A-D: {contact:.2f} angstrom")
print(f"mean relative speed: {speed:.1f} m/s")
print(f"shortest relaxation time, r=9 constant P mix: {tau*1e6:.3f} us")
print(f"residence time (rough): {residence:.1f} s")
print(f"association probability for tau = residence: {tau/residence:.2e}")
print("checks complete")
```

Output:

```
temperature: 400 K; kB T: 0.03447 eV
dissociation enthalpy (rough): 0.90 eV
dissociation entropy (rough): 1.55 meV/K
standard pressure: 750.06 Torr
dissociation free energy: 0.280 eV
equilibrium constant K: 0.2225 Torr
K in atomic units: 1.008e-12 hartree/bohr^3
initial total pressure: 10.0 Torr
initial supply pressure c0: 8.7145 Torr
Q/K just after r=9 at constant pressure: 0.1131
r=0, constant V: alpha 0.1475, total pressure 10.00 Torr
r=0, constant P: alpha 0.1475, volume per adduct supplied 4.753e+06 angstrom^3
r=0, constant P: free A 1.2855 Torr, adduct 7.4289 Torr
r=0, same volume without carrier: alpha 0.1475
r=1, constant V: alpha 0.1475, total pressure 18.71 Torr
r=1, constant P: alpha 0.1980, volume per adduct supplied 9.105e+06 angstrom^3
r=1, constant P: free A 0.9009 Torr, adduct 3.6486 Torr
r=1, same volume without carrier: alpha 0.1980
r=9, constant V: alpha 0.1475, total pressure 88.43 Torr
r=9, constant P: alpha 0.3787, volume per adduct supplied 4.299e+07 angstrom^3
r=9, constant P: free A 0.3649 Torr, adduct 0.5986 Torr
r=9, same volume without carrier: alpha 0.3787
r=99, constant V: alpha 0.1475, total pressure 872.73 Torr
r=99, constant P: alpha 0.7494, volume per adduct supplied 4.173e+08 angstrom^3
r=99, constant P: free A 0.0744 Torr, adduct 0.0249 Torr
r=99, same volume without carrier: alpha 0.7494
particles supplied in ensemble sums: 20000
one extra donor per adduct, r=0: alpha 0.0418
one extra donor per adduct, r=9: alpha 0.1747
nine donors instead of nine carriers: alpha 0.0241
bound fraction at r=1e6, constant P: 4.495e-05
sizes A, D, AD, N2 (rough): 5.7, 5.2, 6.8, 3.7 angstrom
well depths A, D, AD, N2 (rough): 0.033, 0.030, 0.040, 0.008 eV
virial B with N2: A -116.4, D -85.9, AD -209.1 angstrom^3
virial difference Delta B: 6.8 angstrom^3
carrier density, r=99 constant V: 2.083e-05 angstrom^-3
nonideal change of alpha, r=99 constant V: -1.91e-05
heat capacities adduct, N2 (rough): 30, 3.5 kB
no thermostat, r=9 constant P: T 384.0 K, alpha 0.2416
enthalpy 0.85 eV: alpha r=0 0.2944, r=9 0.6193
enthalpy 0.95 eV: alpha r=0 0.0720, r=9 0.2056
contact distance A-D: 5.45 angstrom
mean relative speed: 465.9 m/s
shortest relaxation time, r=9 constant P mix: 0.100 us
residence time (rough): 0.1 s
association probability for tau = residence: 1.00e-06
checks complete
```
